# Appendix A. Decay of a stored 1 through a subthreshold transistor: a wrong calculation and its repair

## A.1 Model

A storage node of constant capacitance $C_s$ is written to the voltage $V_0$ at $t=0$ and then discharges through an n-channel access transistor. Bitline and body are at 0 V, and the wordline and capacitor plate are at fixed potentials, so the node, at voltage $V>0$, is the drain. The channel is taken as the sole leakage path, and $V$ as a continuous variable.

The gate voltage $V_G$ keeps the transistor in weak inversion for $0\le V\le V_0$. The current is taken to obey

$$I(V)=I_*\exp\!\left[\frac{V_G-V_T}{n v_t}\right]\left(1-e^{-V/v_t}\right),\qquad V_T=V_{T0}-\eta V. \tag{A1}$$

Here $v_t=kT/q$ is the thermal voltage, $I_*$ a current scale, $n$ the slope factor and $V_T$ the threshold voltage. The coefficient $\eta\ge 0$ describes drain-induced barrier lowering (DIBL). The quantities $I_*$, $n$, $V_{T0}$ and $\eta$ are independent of $V$. Charge conservation gives

$$C_s\frac{dV}{dt}=-I(V). \tag{A2}$$

The off-current $I_s$ is defined as the factor in front of $(1-e^{-V/v_t})$, evaluated at $V=V_0$. The retention time $t_R$ is the time taken to reach a sensing limit $V_f$, a drop of $\Delta V=V_0-V_f$.

The example is a model silicon access transistor at 77 K, where $v_t$ = 6.64 mV, with $V_0$ = 1.0 V and $V_f$ = 0.6 V. Its assumed parameters are $C_s$ = 10 fF, $I_s$ = 1 fA, $n$ = 1.25 and $\eta$ = 0.05. All numerical results belong to this model.

## A.2 The wrong attempt

**The following argument is wrong, and so is its retention time.** It reasons that, with the wordline held fixed, the prefactor in (A1) stays at $I_s$ during the decay, and writes

$$C_s\frac{dV}{dt}=-I_s\left(1-e^{-V/v_t}\right). \tag{A3}$$

The substitution $u=e^{V/v_t}$ makes this linear:

$$\frac{du}{dt}=-\frac{u-1}{\tau},\qquad \tau=\frac{C_s v_t}{I_s}.$$

Hence $u-1$ decays as $e^{-t/\tau}$, and

$$V(t)=v_t\ln\left\{1+\left[e^{V_0/v_t}-1\right]\exp\!\left(-\frac{I_s t}{C_s v_t}\right)\right\}. \tag{A4}$$

For $V\gg v_t$ this is the linear fall $V=V_0-I_st/C_s$. By (A3), the slope at $V=3v_t$ is still 95% of $-I_s/C_s$. For $V\ll v_t$ the decay is exponential, with time constant $\tau$ = 66.4 ms. The sensing limit lies on the linear part, so the attempt gives the retention time

$$t_w=\frac{C_s\,\Delta V}{I_s}\qquad\text{(wrong)}, \tag{A5}$$

which is 4 s.

## A.3 The symptom

The voltage is the sole state variable of (A2). A node that has decayed to an intermediate voltage $V_1$ must therefore continue like a node freshly written to $V_1$, and the times of the two stages must add up to the time of the whole decay.

Apply the recipe of the attempt, which evaluates the off-current at the starting voltage and holds it fixed, to two stages that meet at the midpoint $V_1$ = 0.80 V. The first stage takes 2 s. For a node written to $V_1$, equation (A1) gives the off-current

$$I_1=I_s\exp\!\left(-\frac{\eta\,\Delta V}{2n v_t}\right),$$

or 0.299 fA, so the second stage takes 6.68 s. The sum is 8.68 s, against 4 s for the same decay treated in one stage. The answer depends on where the clock is restarted, which a solution of (A2) cannot do.

Substitution into the charge balance shows the same defect. At $V_f$ the slope of (A4) requires a current of 1 fA, whereas the transistor of (A1) carries 0.0897 fA there.

## A.4 The faulty line

The fault is in (A3); the integration that follows it is correct. A fixed $V_G$ does not fix $V_G-V_T$, because the drain voltage is the very quantity that decays. As the node falls, the threshold rises and the prefactor in (A1) becomes

$$I_s\exp\!\left(-\frac{V_0-V}{V_D}\right),\qquad V_D=\frac{n v_t}{\eta}.$$

Over the sensing window the threshold rises by $\eta\,\Delta V$ = 20 mV. This shift enters the exponent divided by $n v_t$ = 8.29 mV. Equivalently, the prefactor drops by a factor $e$ for each $V_D$ = 166 mV that the node loses.

## A.5 The mended derivation

For $\eta>0$, the line that replaces (A3) is

$$C_s\frac{dV}{dt}=-I_0\,e^{V/V_D}\left(1-e^{-V/v_t}\right),\qquad I_0=I_s\,e^{-V_0/V_D}. \tag{A6}$$

Introduce $v=V/v_t$, $v_0=V_0/v_t$, $\lambda=\eta/n$ and $\tau_0=C_sv_t/I_0$. Separating the variables and expanding $1/(1-e^{-s})$ as a geometric series, which converges uniformly for $s\ge v>0$, gives

$$t=\tau_0\int_v^{v_0}\frac{e^{-\lambda s}\,ds}{1-e^{-s}}=\tau_0\sum_{j=0}^{\infty}\frac{e^{-(j+\lambda)v}-e^{-(j+\lambda)v_0}}{j+\lambda}. \tag{A7}$$

This determines the decay for $0<V\le V_0$. Three limits follow from it.

**No barrier lowering.** As $\lambda\to0$, $\tau_0$ tends to $\tau$ and the $j=0$ term of the sum tends to $v_0-v$. The remaining terms add up to $\ln[(1-e^{-v_0})/(1-e^{-v})]$. Thus

$$t=\tau\ln\frac{e^{v_0}-1}{e^{v}-1},$$

which is the inverse of (A4). The closed form (A4), with its linear fall and its exponential tail within a few $v_t$ of ground, is the solution of the model for $\eta=0$.

**Far from ground.** On the interval of integration, $1/(1-e^{-s})$ lies between 1 and $1/(1-e^{-v})$. The full time therefore exceeds the $j=0$ contribution by a fraction of at most $1/(e^v-1)$, which is 5.4 × 10⁻⁴⁰ at $V_f$. For $V\gg v_t$ we keep that contribution:

$$t=\frac{C_sV_D}{I_s}\left[e^{(V_0-V)/V_D}-1\right],\qquad V(t)=V_0-V_D\ln\!\left(1+\frac{I_s t}{C_sV_D}\right). \tag{A8}$$

The fall starts with the slope $-I_s/C_s$ and becomes logarithmic in time for $t\gg C_sV_D/I_s$, a time scale of 1.66 s in the example. The retention time is

$$t_R=\frac{C_sV_D}{I_s}\left(e^x-1\right),\qquad x=\frac{\Delta V}{V_D}=\frac{\eta\,\Delta V}{n v_t}. \tag{A9}$$

This result passes the test of Section A.3. Since $I_1=I_se^{-x/2}$, the two stages add up to

$$\frac{C_sV_D}{I_s}\left(e^{x/2}-1\right)\left(1+e^{x/2}\right)=t_R.$$

**Near ground.** For $V\ll v_t$ and $V\ll V_D$, equation (A6) reduces to $dV/dt=-V/\tau_0$. The tail is exponential, with time constant $\tau_0=\tau\,e^{V_0/V_D}$.

## A.6 Size of the error

Dividing (A9) by (A5) gives

$$\frac{t_R}{t_w}=\frac{e^x-1}{x}=\int_0^1e^{xs}\,ds. \tag{A10}$$

The integral shows that the ratio exceeds 1 for $x>0$ and grows with $x$. It contains neither $C_s$ nor $I_s$.

At 77 K the model has $x$ = 2.41. The retention time is 16.8 s instead of 4 s, longer by a factor of 4.21. At the moment when the attempt declares the 1 lost, the node still holds 0.796 V. The error grows as the node falls:

| Voltage reached (V) | Wrong time from (A4) (s) | Mended time from (A8) (s) | Mended/wrong |
|---|---|---|---|
| 0.9 | 1 | 1.37 | 1.37 |
| 0.80 | 2 | 3.88 | 1.94 |
| 0.6 | 4 | 16.8 | 4.21 |
| 0.4 | 6 | 60.1 | 10.0 |
| 0.2 | 8 | 205 | 25.6 |

The time constant of the tail is 27.5 s instead of 66.4 ms, a factor of 415.

Freezing the prefactor at its zero-bias value $I_0$ = 0.00241 fA reverses the sign of the error: $C_s\Delta V/I_0$ is 98.6 times the retention time (A9). The constant current that reproduces $t_R$ is $I_s\,x/(e^x-1)$. It depends on $V_f$, so no single constant in (A4) reproduces the whole decay.

At fixed $\eta$, $n$ and $\Delta V$, the parameter $x$ is proportional to $1/T$, and cooling enlarges the error. The same three parameters at 300 K give $x$ = 0.619 and a ratio of 1.38. For $t_R$ to exceed $t_w$ by no more than 10%, equation (A10) requires $x\le$ 0.188. At 77 K this means $\eta\le$ 0.0039, a limit that the assumed coefficient exceeds by a factor of 13.